**Molien count of polarization invariants in m-3m, with an anisotropy example**

The program tests that the number of linearly independent invariant polynomials of degree n in a uniform polarization P is the coefficient of tⁿ in 1/[(1−t²)(1−t⁴)(1−t⁶)]. It builds the 48 operations from three generators, counts the invariants by linear algebra, and asserts agreement with the closed form and with the symbolic Molien average. The output shows 1, 2, 3, 4, 5 and 7 invariants at orders 2 to 12, and none at odd orders up to 11. With I2, I4 and I6 the elementary symmetric polynomials in the squared components, it asserts that their products span the invariants and stay independent on the unit sphere. For a unit direction, u and w are the values of I4 and I6, and the anisotropy energy density is f = bu + du² + cw. A direction grid confirms that the sixth-order fit (d = 0) is lowest at [011], while the eighth-order fit has a monoclinic minimum about 24° from [001] at −50.6 kJ/m³. The program also estimates the effects of a variable |P|, clamping, electric field and temperature, using rough material values.

## Check in Python

```python
"""
Result under test: for a uniform polarization P under the cubic group m-3m, the
number of linearly independent invariant polynomials of degree n is the
coefficient of t^n in 1/((1-t^2)(1-t^4)(1-t^6)): 1,2,3,4,5,7 for n=2,4,...,12.
Symbols: I2 = sum Pi^2, I4 = sum_{i<j} Pi^2 Pj^2, I6 = P1^2 P2^2 P3^2;
u, w = I4, I6 of a unit direction; T=[001], O=[011], R=[111].
Anisotropy energy density at fixed |P|: f = b*u + d*u^2 + c*w (kJ/m^3).
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar

rng = np.random.default_rng(4)

# ---------- group from three generators ----------
generators = [np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]]),
              np.array([[0, 0, 1], [1, 0, 0], [0, 1, 0]]),
              -np.eye(3, dtype=int)]
found = {tuple(np.eye(3, dtype=int).ravel())}
frontier = list(found)
while frontier:
    fresh = []
    for item in frontier:
        for gen in generators:
            key = tuple(int(v) for v in (gen @ np.array(item).reshape(3, 3)).ravel())
            if key not in found:
                found.add(key)
                fresh.append(key)
    frontier = fresh
group = [np.array(k).reshape(3, 3) for k in sorted(found)]
assert len(group) == 48


def exponents(n):
    return [(i, j, n - i - j) for i in range(n + 1) for j in range(n + 1 - i)]


def action(g, n):
    """Matrix of the substitution P -> gP on monomials of degree n."""
    exps = exponents(n)
    place = {e: k for k, e in enumerate(exps)}
    mat = np.zeros((len(exps), len(exps)))
    for col, e in enumerate(exps):
        image, sign = [0, 0, 0], 1
        for i in range(3):
            j = int(np.flatnonzero(g[i])[0])
            image[j] += e[i]
            sign *= int(g[i, j]) ** e[i]
        mat[place[tuple(image)], col] = sign
    return mat


# ---------- count from the definition: common fixed vectors ----------
direct = {}
for n in range(1, 13):
    size = len(exponents(n))
    conditions = np.vstack([action(g, n) - np.eye(size) for g in generators])
    direct[n] = size - int(np.linalg.matrix_rank(conditions))

# ---------- Molien average against the closed form ----------
t = sp.symbols('t')
tally = {}
for g in group:
    determinant = sp.expand((sp.eye(3) - t * sp.Matrix(g.tolist())).det())
    tally[determinant] = tally.get(determinant, 0) + 1
molien = sum(sp.Rational(m, 48) / det for det, m in tally.items())
closed = 1 / ((1 - t**2) * (1 - t**4) * (1 - t**6))
assert sp.cancel(sp.together(molien - closed)) == 0
series = sp.Poly(sp.series(closed, t, 0, 13).removeO(), t)
count = {n: int(series.coeff_monomial(t**n)) for n in range(1, 13)}
assert count == direct

# average over signs for each permutation
t_num = 0.37
for perm in itertools.permutations(range(3)):
    pmat = np.eye(3)[list(perm)]
    average = np.mean([1 / np.linalg.det(np.eye(3) - t_num * np.diag(s) @ pmat)
                       for s in itertools.product([1, -1], repeat=3)])
    cycles = {3: [1, 1, 1], 1: [1, 2], 0: [3]}[int(round(np.trace(pmat)))]
    product = np.prod([1 / (1 - t_num**(2 * k)) for k in cycles])
    assert abs(average - product) < 1e-12


def invariants(vectors):
    x, y, z = (np.asarray(vectors)**2).T
    return x + y + z, x * y + y * z + z * x, x * y * z


# ---------- basis of products, and independence on the unit sphere ----------
def rank(matrix):
    sv = np.linalg.svd(matrix, compute_uv=False)
    return int(np.sum(sv > 1e-10 * sv[0]))


points = rng.normal(size=(60, 3))
points /= np.linalg.norm(points, axis=1)[:, None]
i2, i4, i6 = invariants(points)
basis = {}
for n in range(2, 13, 2):
    m = n // 2
    basis[n] = [(m - 2 * b - 3 * c, b, c) for c in range(m // 3 + 1)
                for b in range((m - 3 * c) // 2 + 1)]
    products = np.array([i2**a * i4**b * i6**c for a, b, c in basis[n]]).T
    averaged = np.zeros((60, len(exponents(n))))
    for g in group:
        moved = points @ g.T
        averaged += np.array([np.prod(moved**np.array(e), axis=1)
                              for e in exponents(n)]).T / 48
    assert rank(products) == rank(averaged) == direct[n]
    assert rank(np.hstack([products, averaged])) == direct[n]

# new cubic harmonics of degree n from rotation characters
harmonics = {}
for n in range(2, 13, 2):
    total = 0.0
    for g in group:
        proper = g * round(np.linalg.det(g))
        angle = np.arccos(np.clip((np.trace(proper) - 1) / 2, -1, 1))
        total += 1 + 2 * sum(np.cos(k * angle) for k in range(1, n + 1))
    harmonics[n] = int(round(total / 48))
    assert abs(total / 48 - harmonics[n]) < 1e-9
    assert harmonics[n] == direct[n] - (direct[n - 2] if n > 2 else 1)

# ---------- strain eliminated at zero stress stays in the quartic span ----------
stiff = np.diag([3., 3, 3, 1, 1, 1])
stiff[:3, :3] += 1.2 * (np.ones((3, 3)) - np.eye(3))
raw = rng.normal(size=(40, 3))
sq = raw**2
force = np.hstack([2.0 * sq - 0.5 * (sq.sum(1)[:, None] - sq),
                   0.7 * np.array([raw[:, 1] * raw[:, 2], raw[:, 0] * raw[:, 2],
                                   raw[:, 0] * raw[:, 1]]).T])
relaxed = -0.5 * np.einsum('ni,ij,nj->n', force, np.linalg.inv(stiff), force)
r2, r4, _ = invariants(raw)
design = np.array([r2**2, r4]).T
fit = np.linalg.lstsq(design, relaxed, rcond=None)[0]
assert np.max(abs(design @ fit - relaxed)) < 1e-9 * np.max(abs(relaxed))

# ---------- directions on a fine grid, and the triangle T-O-R ----------
polar, azim = np.meshgrid(np.radians(np.linspace(0, 90, 361)),
                          np.radians(np.linspace(0, 90, 361)), indexing='ij')
grid = np.array([np.sin(polar) * np.cos(azim), np.sin(polar) * np.sin(azim),
                 np.cos(polar)]).reshape(3, -1).T
_, u_grid, w_grid = invariants(grid)
assert np.all(w_grid <= u_grid / 9 + 1e-12)
assert np.all(w_grid >= (4 * u_grid - 1) / 9 - 1e-12)
half = np.radians(22.5)
named = np.array([[0, 0, 1], [0, 1, 1] / np.sqrt(2), [1, 1, 1] / np.sqrt(3),
                  [0, np.sin(half), np.cos(half)]])
_, u_dir, w_dir = invariants(named)
for _ in range(200):
    b_try, c_try = rng.normal(size=2) * [1, 9]
    corner = np.min(b_try * u_dir[:3] + c_try * w_dir[:3])
    assert np.min(b_try * u_grid + c_try * w_grid) >= corner - 1e-12

# ---------- worked example ----------
energies = np.array([0.0, -20.0, 100.0, -50.0])      # T, O, R, 22.5 deg; kJ/m^3
columns6 = np.array([np.ones(4), u_dir, w_dir]).T
columns8 = np.array([np.ones(4), u_dir, w_dir, u_dir**2]).T
assert rank(columns8[:3]) == 3 and rank(columns8) == 4
_, b6, c6 = np.linalg.solve(columns6[:3], energies[:3])
_, b8, c8, d8 = np.linalg.solve(columns8, energies)
f6 = b6 * u_grid + c6 * w_grid
low6 = int(np.argmin(f6))
assert abs(u_grid[low6] - 0.25) < 1e-6 and w_grid[low6] < 1e-9
u_star = -b8 / (2 * d8)
f_star = -b8**2 / (4 * d8)
theta = np.degrees(0.5 * np.arcsin(np.sqrt(4 * u_star)))
f8 = b8 * u_grid + d8 * u_grid**2 + c8 * w_grid
low8 = int(np.argmin(f8))
assert abs(u_grid[low8] - u_star) < 3e-3 and w_grid[low8] < 1e-9
assert 0 <= f8[low8] - f_star < 0.05
for b_scan in np.linspace(-1900, 300, 23):           # both phase boundaries
    k = int(np.argmin(b_scan * u_grid + d8 * u_grid**2 + c8 * w_grid))
    assert abs(u_grid[k] - np.clip(-b_scan / (2 * d8), 0, 0.25)) < 3e-3
    assert w_grid[k] < 1e-9

# ---------- sizes of neglected effects ----------
P0 = 0.40                  # C/m^2, rough
permittivity = 700.0       # along P in the T direction, rough
K = P0**2 / (const.epsilon_0 * permittivity) / 1e3   # kJ/m^3


def free_length(vector, extra):
    """Energy with |P| free; extra=1 lets the b term scale as |P|^6."""
    s2, s4, s6 = invariants(np.asarray(vector)[None, :])
    return float((0.5 * K * (np.sqrt(s2) - 1)**2 + b8 * s4 * s2**extra
                  + d8 * s4**2 + c8 * s6)[0])


free = []
for extra in (0, 1):
    trials = []
    for start in points[:12]:
        trials.append(minimize(lambda v: free_length(v, extra) / 1e3, start,
                               method='BFGS', options={'gtol': 1e-7}))
    best = min(trials, key=lambda r: r.fun)
    parts = np.sort(abs(best.x))
    assert parts[0] < 1e-2
    free.append((np.linalg.norm(best.x), np.degrees(np.arctan2(parts[1], parts[2])),
                 best.fun * 1e3))
assert abs(free[0][1] - theta) < 0.05 and abs(free[0][2] - f_star) < 0.01
soft = [minimize_scalar(lambda p: free_length(p * named[k], 0), bounds=(0.7, 1.3),
                        method='bounded').fun for k in (1, 2)]

stiffness, strain = 100e9, 0.005                     # Pa, rough; 1, rough
clamped = 0.5 * stiffness * strain**2 / 1e3
field = abs(f_star) * 1e3 / P0 / 1e5                 # kV/cm

# rotation about the T axis: bracket of the barrier between neighbours
s = np.linspace(0, 0.5, 200001)
u_s, w_s = 2 * s - 3 * s**2, s**2 * (1 - 2 * s)
barrier_low = np.min(d8 * (u_s - u_star)**2 + c8 * w_s)
s_ring = (1 - np.sqrt(1 - 3 * u_star)) / 3
Z = np.linspace(np.cos(np.radians(theta))**2, 1 - 2 * s_ring, 2001)
barrier_high = np.max(c8 * Z * (u_star - Z * (1 - Z)))
assert 0 < barrier_low <= barrier_high < energies[1] - f_star
T_use = 300.0
edge = (const.k * T_use / (barrier_low * 1e3))**(1 / 3) * 1e9

# ---------- output ----------
print("group operations:", len(group))
print("order: monomials, invariants, new harmonics")
for n in range(2, 13, 2):
    print(f" {n:2d}: {len(exponents(n)):3d} {direct[n]:3d} {harmonics[n]:3d}")
print("odd orders 1 to 11, invariants:", [direct[n] for n in range(1, 12, 2)])
print("powers (a,b,c) of I2,I4,I6 at order 12:")
print(" ", basis[12])
print("total invariants, orders 2 to 12:", sum(direct.values()))
print("direction: u, w, input energy (kJ/m^3)")
for name, uu, ww, ee in zip(["T", "O", "R", "22.5 deg"], u_dir, w_dir, energies):
    print(f" {name}: {uu:.5f} {ww:.5f} {ee:.1f}")
print(f"sixth order: b = {b6:.1f}, c = {c6:.1f} kJ/m^3")
print(f"sixth order: lowest energy {f6[low6]:.2f} kJ/m^3, u = {u_grid[low6]:.4f}")
print(f"sixth order at 22.5 deg: {b6*u_dir[3]+c6*w_dir[3]:.2f} kJ/m^3")
print(f"eighth order: b = {b8:.1f}, c = {c8:.1f}, d = {d8:.1f} kJ/m^3")
print(f"eighth order: u* = {u_star:.6f}")
print(f"eighth order: angle from T = {theta:.2f} deg")
print(f"eighth order: lowest energy = {f_star:.3f} kJ/m^3")
print(f"grid search: lowest energy = {f8[low8]:.3f} kJ/m^3")
print(f"monoclinic window: b from {-d8/2:.1f} to 0 kJ/m^3")
print(f"polarization (rough) = {P0*100:.0f} uC/cm^2")
print(f"relative permittivity along P (rough) = {permittivity:.0f}")
print(f"stiffness of |P|, K = {K:.0f} kJ/m^3")
print(f"|P| free, b term as |P|^4: |P|/P0 = {free[0][0]:.4f}")
print(f"  angle = {free[0][1]:.2f} deg, energy = {free[0][2]:.2f} kJ/m^3")
print(f"|P| free, b term as |P|^6: |P|/P0 = {free[1][0]:.4f}")
print(f"  angle = {free[1][1]:.2f} deg, energy = {free[1][2]:.2f} kJ/m^3")
print(f"|P| free (|P|^4 case): O = {soft[0]:.1f}, R = {soft[1]:.1f} kJ/m^3")
print(f"elastic stiffness (rough) = {stiffness/1e9:.0f} GPa")
print(f"strain mismatch (rough) = {strain*100:.1f} %")
print(f"elastic energy if clamped = {clamped:.0f} kJ/m^3")
print(f"field scale |f*|/P0 = {field:.2f} kV/cm")
print(f"barrier about T axis: {barrier_low:.2f} to {barrier_high:.2f} kJ/m^3")
print(f"temperature = {T_use:.0f} K")
print(f"cube edge where kT equals lower barrier = {edge:.1f} nm")
print("OK")
```

Running it gives:

```
group operations: 48
order: monomials, invariants, new harmonics
  2:   6   1   0
  4:  15   2   1
  6:  28   3   1
  8:  45   4   1
 10:  66   5   1
 12:  91   7   2
odd orders 1 to 11, invariants: [0, 0, 0, 0, 0, 0]
powers (a,b,c) of I2,I4,I6 at order 12:
  [(6, 0, 0), (4, 1, 0), (2, 2, 0), (0, 3, 0), (3, 0, 1), (1, 1, 1), (0, 0, 2)]
total invariants, orders 2 to 12: 22
direction: u, w, input energy (kJ/m^3)
 T: 0.00000 0.00000 0.0
 O: 0.25000 0.00000 -20.0
 R: 0.33333 0.03704 100.0
 22.5 deg: 0.12500 0.00000 -50.0
sixth order: b = -80.0, c = 3420.0 kJ/m^3
sixth order: lowest energy -20.00 kJ/m^3, u = 0.2500
sixth order at 22.5 deg: -10.00 kJ/m^3
eighth order: b = -720.0, c = 1500.0, d = 2560.0 kJ/m^3
eighth order: u* = 0.140625
eighth order: angle from T = 24.30 deg
eighth order: lowest energy = -50.625 kJ/m^3
grid search: lowest energy = -50.625 kJ/m^3
monoclinic window: b from -1280.0 to 0 kJ/m^3
polarization (rough) = 40 uC/cm^2
relative permittivity along P (rough) = 700
stiffness of |P|, K = 25815 kJ/m^3
|P| free, b term as |P|^4: |P|/P0 = 1.0000
  angle = 24.30 deg, energy = -50.62 kJ/m^3
|P| free, b term as |P|^6: |P|/P0 = 1.0080
  angle = 24.04 deg, energy = -51.44 kJ/m^3
|P| free (|P|^4 case): O = -24.8, R = 65.4 kJ/m^3
elastic stiffness (rough) = 100 GPa
strain mismatch (rough) = 0.5 %
elastic energy if clamped = 1250 kJ/m^3
field scale |f*|/P0 = 1.27 kV/cm
barrier about T axis: 6.86 to 8.04 kJ/m^3
temperature = 300 K
cube edge where kT equals lower barrier = 8.5 nm
OK
```
